# Two current laws for the boundary-driven isotropic Heisenberg chain: a program that tests the result

```python
"""Boundary-driven isotropic Heisenberg chain: two limits, two current laws.

Result under test: at maximal drive (mu = 1) the steady spin current obeys
    n^2 j -> pi^2 J^2 / (4 hbar^2 gamma),
while weak drive (mu -> 0, infinite temperature) gives a far slower decay.
H = (J/4) sum sigma_k.sigma_(k+1); n sites; gamma = bath rate; mu = drive.
Site 1: raising rate gamma(1+mu)/2, lowering rate gamma(1-mu)/2; site n reversed.
j = spin flips per unit time; m_k = <sigma^z_k>; q = J/(hbar gamma).
Internally J = hbar = 1.  Bit k of a basis index is 1 when spin k+1 is up.
A Hermitian X = A + iB (A symmetric, B antisymmetric, both real) is stored as
the real matrix Y = A + B, for which -i[H,X] becomes -[H, Y^T].
"""
import numpy as np
import scipy.sparse as sp
import mpmath as mp
from math import factorial, log, pi
from scipy.constants import hbar, e as e_charge, k as k_B


def liouvillian(n, delta, mu, gamma):
    """Real generator on operators that conserve total S^z, with index lists."""
    states = np.arange(2**n)
    ups = np.array([bin(x).count("1") for x in states])
    a, b = np.nonzero(ups[:, None] == ups[None, :])
    row = np.arange(len(a))
    index = -np.ones((2**n, 2**n), dtype=int)
    index[a, b] = row
    rows, cols, vals = [], [], []

    def add(select, ca, cb, value):
        rows.append(row[select])
        cols.append(index[ca[select], cb[select]])
        vals.append(np.broadcast_to(value, row.shape)[select])

    everywhere = np.ones(len(a), dtype=bool)
    energy = np.zeros(2**n)
    for k in range(n - 1):
        pair = (1 << k) | (1 << (k + 1))
        differ = ((states >> k) ^ (states >> (k + 1))) & 1
        energy += delta / 4 * (1 - 2 * differ)
        add(differ[a] == 1, b, a ^ pair, -0.5)
        add(differ[b] == 1, b ^ pair, a, 0.5)
    add(everywhere, b, a, energy[b] - energy[a])
    strong, weak = gamma * (1 + mu) / 2, gamma * (1 - mu) / 2
    for site, up, down in ((0, strong, weak), (n - 1, weak, strong)):
        bit_a, bit_b = (a >> site) & 1, (b >> site) & 1
        same = bit_a == bit_b
        loss = np.where(same, np.where(bit_a == 1, down, up), (up + down) / 2)
        add(everywhere, a, b, -loss)
        flip = 1 << site
        add(same, a ^ flip, b ^ flip, np.where(bit_a == 1, up, down))
    matrix = sp.coo_matrix((np.concatenate(vals),
                            (np.concatenate(rows), np.concatenate(cols))),
                           shape=(len(a), len(a))).tocsr()
    return matrix, a, b


def solve(matrix, rhs, tol):
    """Conjugate gradients on the normal equations; residual is enforced."""
    transpose = matrix.T.tocsr()
    x, r = np.zeros_like(rhs), rhs.copy()
    z = transpose @ r
    p, zz = z.copy(), z @ z
    goal = tol * np.linalg.norm(rhs)
    for _ in range(20000):
        w = matrix @ p
        step = zz / (w @ w)
        x += step * p
        r -= step * w
        if np.linalg.norm(r) < goal:
            break
        z = transpose @ r
        new = z @ z
        p = z + (new / zz) * p
        zz = new
    assert np.linalg.norm(matrix @ x - rhs) < 10 * goal
    return x


def steady_state(n, delta, mu, gamma):
    matrix, a, b = liouvillian(n, delta, mu, gamma)
    unit = (a == b).astype(float)
    y = unit + solve(matrix, -(matrix @ unit), 1e-9)
    y /= y @ unit
    m = np.array([np.sum(y * unit * (2 * ((a >> k) & 1) - 1)) for k in range(n)])
    return y, a, b, m


def linear_response(n, delta, gamma):
    """Return j/mu and m_1/mu in the limit mu -> 0."""
    matrix, a, b = liouvillian(n, delta, 0.0, gamma)
    unit = (a == b).astype(float)
    z_first = 2 * (a & 1) - 1
    z_last = 2 * ((a >> (n - 1)) & 1) - 1
    x = solve(matrix, -gamma * (z_first - z_last) * unit, 1e-7)
    m1 = np.sum(x * unit * z_first) / 2**n
    return gamma / 2 * (1 - m1), m1


def transfer(q, size):
    """Transfer matrix T and magnetization insertion V of the exact solution."""
    k = np.arange(size, dtype=float)
    lower = np.diag(k[:-1]**2 + 4 * q**2, -1)
    upper = np.diag((k[:-1] + 1)**2, 1)
    return np.diag(2 * (k**2 + q**2)) + lower + upper, upper - lower


def exact_currents(n_max, gamma):
    """Maximal-drive current for n = 1..n_max (array index = n)."""
    q = 1 / gamma
    t_matrix, _ = transfer(q, n_max // 2 + 2)
    v = np.zeros(len(t_matrix))
    v[0] = 1
    out = np.full(n_max + 1, np.nan)
    for n in range(1, n_max + 1):
        new = t_matrix @ v
        out[n] = gamma * q**2 * v[0] / new[0]
        v = new / new.max()
    return out


def exact_profile(n, gamma):
    t_matrix, insertion = transfer(1 / gamma, n // 2 + 2)
    start = np.zeros(len(t_matrix))
    start[0] = 1
    right, left = [start], [start]
    for _ in range(n - 1):
        r, l = t_matrix @ right[-1], left[-1] @ t_matrix
        right.append(r / r.max())
        left.append(l / l.max())
    return np.array([(left[s] @ insertion @ right[n - 1 - s])
                     / (left[s] @ t_matrix @ right[n - 1 - s]) for s in range(n)])


def exact_density(n, gamma):
    """rho = Omega Omega^dagger from the Lax operator sigma.S, explicitly."""
    p, size = -1j / gamma, n + 1
    s_z = np.diag(p + np.arange(size))
    s_plus = np.diag(-(2 * p + np.arange(size - 1)), -1)
    s_minus = np.diag(np.arange(1, size).astype(complex), 1)
    sig_z = np.diag([-1.0, 1.0])
    sig_plus = np.array([[0.0, 0.0], [1.0, 0.0]])
    local = ((s_z, sig_z), (s_minus, sig_plus), (s_plus, sig_plus.T))
    chain = [np.array([[1.0 + 0j if k == 0 else 0j]]) for k in range(size)]
    for _ in range(n):
        chain = [sum(aux[k, l] * np.kron(sig, chain[k])
                     for k in range(size) for aux, sig in local)
                 for l in range(size)]
    rho = chain[0] @ chain[0].conj().T
    return rho / np.trace(rho)


def exponent(j_short, j_long, n_short, n_long):
    return -log(j_long / j_short) / log(n_long / n_short)


# --- exact maximal-drive state against a direct Lindblad solution -----------
y, a, b, m = steady_state(4, 1.0, 1.0, 0.7)
y_full = np.zeros((16, 16))
y_full[a, b] = y
rho_direct = (y_full + y_full.T) / 2 + 1j * (y_full - y_full.T) / 2
rho_error = np.abs(rho_direct - exact_density(4, 0.7)).max()
assert rho_error < 1e-6
current_error = 0.0
for n in range(2, 7):
    _, _, _, m = steady_state(n, 1.0, 1.0, 0.7)
    j_direct = 0.7 / 2 * (1 - m[0])
    current_error = max(current_error, abs(j_direct / exact_currents(n, 0.7)[n] - 1))
    assert np.abs(m - exact_profile(n, 0.7)).max() < 1e-5
assert current_error < 1e-5

# --- commutator identity behind the cosine profile --------------------------
q_test = 0.6
T, V = transfer(q_test, 14)
inner = T @ V - V @ T
gap = (T @ inner - inner @ T) + 2 * (T @ V + V @ T) + 8 * q_test**2 * V
assert np.abs(gap[:10, :10]).max() < 1e-8 * np.abs(T @ T).max()

# --- two-sided growth bounds on the norm Z_n, for q = 1 ---------------------
mp.mp.dps = 50
sec_series = mp.taylor(lambda t: mp.sec(t), 0, 20)
upper_series = mp.taylor(lambda t: mp.sec(t / 2)**16, 0, 20)
T, _ = transfer(1.0, 12)
vec = np.eye(12)[0]
for n in range(1, 11):
    vec = T @ vec
    if n >= 2:
        low = 4 * factorial(2*n - 2) * sec_series[2*n - 2] / mp.mpf(4)**(n - 2)
        high = factorial(2*n) * upper_series[2*n]
        assert low <= vec[0] * (1 + 1e-12) and vec[0] <= high * (1 + 1e-12)

# --- long chains: exponent, prefactor at three couplings, profile -----------
prefactor_ratio = {}
for g in (0.25, 1.0, 4.0):
    prefactor_ratio[g] = exact_currents(400, g)[400] * 400**2 * 4 * g / pi**2
    assert abs(prefactor_ratio[g] - 1) < 0.02   # finite-size shift of order 1/n
j_max = exact_currents(400, 1.0)
alpha_max_long = exponent(j_max[200], j_max[400], 200, 400)
assert abs(alpha_max_long - 2) < 0.02
profile = exact_profile(200, 1.0)
cosine = np.cos(pi * (np.arange(200) + 0.5) / 200)
profile_error = np.abs(profile - cosine).max()
assert profile_error < 0.02                     # finite-size shift of order 1/n

# --- weak drive: controls, then the isotropic chain -------------------------
for g in (0.5, 1.0):
    for n in (3, 6):
        assert abs(linear_response(n, 0.0, g)[0] - 0.5 / (1 / g + g)) < 1e-5
_, _, _, m = steady_state(4, 1.0, 0.01, 1.0)
assert abs(0.5 * (0.01 - m[0]) / 0.01 - linear_response(4, 1.0, 1.0)[0]) < 1e-4
weak = {n: linear_response(n, 1.0, 1.0) for n in range(3, 10)}
alpha_57 = exponent(weak[5][0], weak[7][0], 5, 7)
alpha_79 = exponent(weak[7][0], weak[9][0], 7, 9)
bulk = {n: weak[n][0] / (2 * weak[n][1]) for n in weak}
alpha_bulk = exponent(bulk[7], bulk[9], 6, 8)   # lengths counted in bonds
alpha_max_79 = exponent(j_max[7], j_max[9], 7, 9)
assert 0.2 < alpha_79 < 0.8                     # short chains, hbar gamma/J = 1 only; not an asymptotic exponent
assert alpha_max_79 - alpha_79 > 0.8

# --- crossover in the drive at fixed length ---------------------------------
drive = {}
for mu in (0.1, 0.5, 0.8, 0.9, 1.0):
    _, _, _, m = steady_state(7, 1.0, mu, 1.0)
    drive[mu] = 0.5 * (mu - m[0])
assert abs(drive[1.0] / j_max[7] - 1) < 1e-4
assert max(drive.values()) > drive[1.0] * 1.001

# --- worked example in physical units ---------------------------------------
J_meV = 1.0
J_joule = J_meV * 1e-3 * e_charge
rate_ns = J_joule / hbar * 1e-9
print(f"exchange J = {J_meV:.3f} meV")
print(f"J/k_B = {J_joule / k_B:.3f} K")
print(f"bath rate gamma = J/hbar = {rate_ns:.2f} 1/ns")
print(f"largest error of exact density matrix, n=4: {rho_error:.1e}")
print(f"largest relative error of exact current, n=2..6: {current_error:.1e}")
print("weak drive, j/mu in units of J/hbar, and m_1/mu:")
for n in weak:
    print(f"  n={n}: j/mu = {weak[n][0]:.5f}, m_1/mu = {weak[n][1]:.5f}")
print(f"XX control, j/mu at n=6: {linear_response(6, 0.0, 1.0)[0]:.5f} J/hbar")
print(f"weak-drive exponent, n=5 to 7: {alpha_57:.3f}")
print(f"weak-drive exponent, n=7 to 9: {alpha_79:.3f}")
print(f"same, contact drop removed, 6 to 8 bonds: {alpha_bulk:.3f}")
print(f"maximal-drive exponent, n=7 to 9: {alpha_max_79:.3f}")
print(f"maximal-drive exponent, n=200 to 400: {alpha_max_long:.4f}")
print("current against drive, n=7, units of J/hbar:")
for mu in drive:
    print(f"  mu={mu:.1f}: j = {drive[mu]:.5f}")
print("maximal drive, gamma = J/hbar:")
for n in (10, 50, 100, 200, 400):
    print(f"  n={n}: j = {j_max[n] * rate_ns:.5f} 1/ns, n^2 j = "
          f"{j_max[n] * n * n:.4f} J/hbar")
print(f"limit of n^2 j: pi^2/4 = {pi**2 / 4:.4f} J/hbar")
for g in prefactor_ratio:
    print(f"n^2 j over its limit, n=400, hbar gamma/J={g}: {prefactor_ratio[g]:.4f}")
print(f"probability that spin 1 is down, n=100, mu=1: {j_max[100]:.3e}")
print(f"largest profile deviation from cosine, n=200: {profile_error:.4f}")
wrong = weak[9][0] * (9 / 100)**0.5
print(f"weak law extended to n=100, mu=1 (wrong): {wrong * rate_ns:.2f} 1/ns")
print(f"overestimate by that extension: factor {wrong / j_max[100]:.0f}")
print("all assertions hold")
```

Output:

```
exchange J = 1.000 meV
J/k_B = 11.605 K
bath rate gamma = J/hbar = 1519.27 1/ns
largest error of exact density matrix, n=4: 1.3e-11
largest relative error of exact current, n=2..6: 5.5e-09
weak drive, j/mu in units of J/hbar, and m_1/mu:
  n=3: j/mu = 0.22222, m_1/mu = 0.55556
  n=4: j/mu = 0.19011, m_1/mu = 0.61978
  n=5: j/mu = 0.17000, m_1/mu = 0.66000
  n=6: j/mu = 0.15548, m_1/mu = 0.68904
  n=7: j/mu = 0.14436, m_1/mu = 0.71127
  n=8: j/mu = 0.13542, m_1/mu = 0.72916
  n=9: j/mu = 0.12800, m_1/mu = 0.74400
XX control, j/mu at n=6: 0.25000 J/hbar
weak-drive exponent, n=5 to 7: 0.486
weak-drive exponent, n=7 to 9: 0.479
same, contact drop removed, 6 to 8 bonds: 0.575
maximal-drive exponent, n=7 to 9: 1.976
maximal-drive exponent, n=200 to 400: 2.0053
current against drive, n=7, units of J/hbar:
  mu=0.1: j = 0.01435
  mu=0.5: j = 0.06119
  mu=0.8: j = 0.07035
  mu=0.9: j = 0.06542
  mu=1.0: j = 0.05518
maximal drive, gamma = J/hbar:
  n=10: j = 41.23901 1/ns, n^2 j = 2.7144 J/hbar
  n=50: j = 1.54261 1/ns, n^2 j = 2.5384 J/hbar
  n=100: j = 0.38038 1/ns, n^2 j = 2.5037 J/hbar
  n=200: j = 0.09441 1/ns, n^2 j = 2.4857 J/hbar
  n=400: j = 0.02352 1/ns, n^2 j = 2.4766 J/hbar
limit of n^2 j: pi^2/4 = 2.4674 J/hbar
n^2 j over its limit, n=400, hbar gamma/J=0.25: 1.0033
n^2 j over its limit, n=400, hbar gamma/J=1.0: 1.0037
n^2 j over its limit, n=400, hbar gamma/J=4.0: 1.0038
probability that spin 1 is down, n=100, mu=1: 2.504e-04
largest profile deviation from cosine, n=200: 0.0030
weak law extended to n=100, mu=1 (wrong): 58.34 1/ns
overestimate by that extension: factor 153
all assertions hold
```
